# Density of a nondegenerate electron gas near a hard wall: a numerical check

```python
"""Nondegenerate electron gas beside a hard wall at z = 0.
Result under test: n(z)/n0 = 1 - exp(-2 m k T z^2 / hbar^2), whose missing
area is a dead layer of width lam/4, with lam = h / sqrt(2 pi m k T).
n0: free-electron density far from the wall; m: effective mass.
Lengths in nm and energies in eV unless a name says otherwise.
Also tested: Fermi statistics, a finite barrier, and Debye screening.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, simpson, trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

# Rough typical values for GaAs against AlGaAs
temperature = 77.0
mass, barrier_mass = 0.067, 0.09          # in free-electron masses
barrier_height, gap = 0.30, 1.5           # eV
eps_semi, eps_barrier = 12.9, 12.0        # relative permittivities
density_cm3 = 1.0e15

kT = c.k * temperature / c.e
kinetic = c.hbar**2 / (2 * c.m_e) / c.e * 1e18   # hbar^2/(2 m_e), eV nm^2


def thermal_wavelength(temp):
    return c.h / np.sqrt(2 * np.pi * mass * c.m_e * c.k * temp) * 1e9


lam = thermal_wavelength(temperature)
dead = lam / 4


def deficit(z):
    """Derived missing fraction 1 - n/n0 at a hard wall."""
    exponent = 2 * mass * c.m_e * c.k * temperature / c.hbar**2
    return np.exp(-exponent * (z * 1e-9)**2)


def thermal_density(link_mass, potential, step):
    """n/n0 on a grid from eigenstates with Boltzmann weights."""
    hop = kinetic / (step**2 * link_mass)
    energy, psi = eigh_tridiagonal(
        hop[:-1] + hop[1:] + potential, -hop[1:-1],
        select='v', select_range=(0.0, 35 * kT))
    return lam * (psi**2 @ np.exp(-energy / kT)) / step


# Hard wall: profile and dead layer from diagonalization
box = 3 * lam


def hard_wall(intervals):
    step = box / intervals
    z = step * np.arange(1, intervals)
    ratio = thermal_density(np.full(intervals, mass),
                            np.zeros(intervals - 1), step)
    left = z < box / 2
    width = step * (0.5 + np.sum(1 - ratio[left]))
    return z[left], ratio[left], width


_, _, dead_coarse = hard_wall(2000)
z_grid, ratio_grid, dead_states = hard_wall(4000)
profile_error = np.max(np.abs(ratio_grid - (1 - deficit(z_grid))))
assert profile_error < 1e-4
assert abs(dead_states / dead - 1) < 1e-3

# Counting of box levels: each of two walls removes lam/4 of length
box_in_lam = 10.0
levels = np.arange(1, 400)
level_energy = kinetic / mass * (np.pi * levels / (box_in_lam * lam))**2
level_sum = np.sum(np.exp(-level_energy / kT))
assert abs(level_sum - (box_in_lam - 2 * dead / lam)) < 1e-7


# Fermi statistics: direct sums over normal and in-plane motion
def fermi_three_halves(fugacity):
    value = quad(lambda u: u * u / (np.exp(u * u) / fugacity + 1),
                 0, 8, epsabs=1e-13, epsrel=1e-11)[0]
    return 4 / np.sqrt(np.pi) * value


def fermi_width(fugacity):
    """Derived dead layer in units of lam."""
    return np.log1p(fugacity) / (4 * fermi_three_halves(fugacity))


test_fugacity = 3.0
k = np.linspace(0, 23, 1501)              # wave number times lam
in_plane = np.linspace(0, 45, 3001)       # in-plane energy / kT
weight = np.array([
    simpson(1 / (np.exp(in_plane + q * q / (4 * np.pi))
                 / test_fugacity + 1), x=in_plane) for q in k])
bulk_weight = trapezoid(weight, k)
assert abs(bulk_weight / np.pi
           - fermi_three_halves(test_fugacity)) < 1e-6
depth = np.linspace(0, 4, 801)            # z / lam
missing = np.array([trapezoid(weight * np.cos(2 * k * s), k)
                    for s in depth]) / bulk_weight
fermi_direct = trapezoid(missing, depth)
assert abs(fermi_direct - fermi_width(test_fugacity)) < 1e-5

band_density_cm3 = 2 / (lam * 1e-7)**3
fugacity = brentq(lambda x: fermi_three_halves(x)
                  - density_cm3 / band_density_cm3, 1e-8, 1.0)
fermi_change = 4 * fermi_width(fugacity) - 1

# Finite barrier: node moves into the barrier by node_shift
kappa = np.sqrt(barrier_mass * barrier_height / kinetic)
node_shift = barrier_mass / mass / kappa
n_semi = 4000
step = box / n_semi
n_barrier = int(12.0 / step)
point_mass = np.r_[np.full(n_barrier, barrier_mass),
                   np.full(n_semi, mass)]
link_mass = np.r_[barrier_mass,
                  (point_mass[1:] + point_mass[:-1]) / 2, mass]
potential = np.r_[np.full(n_barrier, barrier_height), np.zeros(n_semi)]
soft = thermal_density(link_mass, potential, step)
dead_soft = step * np.sum(1 - soft[n_barrier:n_barrier + n_semi // 2])
spill = step * np.sum(soft[:n_barrier])
assert abs(dead_soft - (dead - node_shift)) < 0.03 * node_shift


# Screening: nonlinear Poisson equation, zero field at the wall
def surface_drop(debye_length):
    """Surface potential energy drop in units of kT."""
    h = 0.5
    z = np.arange(0, 12 * debye_length, h)
    psi = np.zeros(z.size)
    free = 1 - deficit(z)
    for _ in range(40):
        right = np.r_[psi[1:], 0.0]
        left = np.r_[psi[1], psi[:-1]]
        electrons = free * np.exp(psi)
        residual = ((right - 2 * psi + left) / h**2
                    + (1 - electrons) / debye_length**2)
        bands = np.zeros((3, z.size))
        bands[0, 1:] = 1 / h**2
        bands[0, 1] = 2 / h**2
        bands[1] = -2 / h**2 - electrons / debye_length**2
        bands[2, :-1] = 1 / h**2
        change = solve_banded((1, 1), bands, -residual)
        psi += change
        if np.max(np.abs(change)) < 1e-9:
            return psi[0]
    raise AssertionError("Poisson iteration did not converge")


permittivity = eps_semi * c.epsilon_0
debye = np.sqrt(permittivity * c.k * temperature
                / (c.e**2 * density_cm3 * 1e6)) * 1e9
dilute_debye = 20 * debye
dilute_drop = surface_drop(dilute_debye)
assert abs(dilute_drop * dilute_debye / dead - 1) < 0.02
drop = surface_drop(debye)

# Image repulsion, first-order size with exponential screening
image_length = (c.e / (16 * np.pi * permittivity) * 1e9 / kT
                * (eps_semi - eps_barrier) / (eps_semi + eps_barrier))
image_extra = quad(
    lambda z: (1 - deficit(z))
    * (1 - np.exp(-image_length * np.exp(-2 * z / debye) / z)),
    1e-9, 10 * debye, limit=300)[0]

sheet_cm2 = density_cm3 * dead * 1e-7
charge_nC = sheet_cm2 * c.e * 1e9
field_V_cm = sheet_cm2 * 1e4 * c.e / permittivity / 100
half_depth = lam * np.sqrt(np.log(2) / (4 * np.pi))
assert abs(np.interp(half_depth, z_grid, ratio_grid) - 0.5) < 1e-4

print(f"Temperature: {temperature:.0f} K")
print(f"Effective mass: {mass:.3f} m_e")
print(f"Free-electron density n0: {density_cm3:.2e} cm^-3")
print(f"Thermal energy kT: {kT*1e3:.3f} meV")
print(f"Thermal wavelength: {lam:.3f} nm")
print(f"Dead layer, lam/4: {dead:.3f} nm")
print(f"Dead layer from eigenstates: {dead_states:.3f} nm")
print(f"Its shift on halving the grid step: "
      f"{abs(dead_states-dead_coarse):.1e} nm")
print(f"Largest error of n/n0 profile: {profile_error:.1e}")
print(f"Half-density depth: {half_depth:.3f} nm")
for z in (2.0, 5.0, 10.0, 20.0):
    print(f"n/n0 at {z:.0f} nm, formula and eigenstates: "
          f"{1-deficit(z):.4f} {np.interp(z, z_grid, ratio_grid):.4f}")
print(f"Level sum for box of {box_in_lam:.0f} lam: {level_sum:.6f}")
print(f"Missing sheet density: {sheet_cm2:.3e} cm^-2")
print(f"Missing charge, magnitude: {charge_nC:.4f} nC/cm^2")
print(f"Unscreened field of that charge: {field_V_cm:.1f} V/cm")
print(f"Dead layer at 300 K: {thermal_wavelength(300.0)/4:.3f} nm")
print(f"Barrier height: {barrier_height:.2f} eV")
print(f"Barrier mass: {barrier_mass:.3f} m_e")
print(f"Decay length in barrier, 1/kappa: {1/kappa:.3f} nm")
print(f"Node shift into barrier: {node_shift:.3f} nm")
print(f"lam/4 minus node shift: {dead-node_shift:.3f} nm")
print(f"Finite-barrier deficit, eigenstates: {dead_soft:.3f} nm")
print(f"Electrons in barrier, as width at n0: {spill:.3f} nm")
print(f"Relative permittivity, GaAs: {eps_semi:.1f}")
print(f"Relative permittivity, barrier: {eps_barrier:.1f}")
print(f"Debye length: {debye:.2f} nm")
print(f"Dead layer / Debye length: {dead/debye:.4f}")
print(f"Surface energy drop, Poisson: {drop:.4f} kT")
print(f"Same drop: {drop*kT*1e3:.3f} meV")
print(f"Dilute test, drop*Debye/dead: "
      f"{dilute_drop*dilute_debye/dead:.4f}")
print(f"Interface density bending bands by about kT: "
      f"{density_cm3*debye*1e-7:.2e} cm^-2")
print(f"Image length: {image_length:.3f} nm")
print(f"Extra deficit from image repulsion: {image_extra:.3f} nm")
print(f"Band density 2/lam^3: {band_density_cm3:.3e} cm^-3")
print(f"Fugacity: {fugacity:.4f}")
print(f"Dead-layer change by Fermi statistics: "
      f"{100*fermi_change:.3f} %")
print(f"Fugacity of degenerate test: {test_fugacity:.1f}")
print(f"Its width/lam, direct and formula: {fermi_direct:.5f} "
      f"{fermi_width(test_fugacity):.5f}")
print(f"Band gap: {gap:.1f} eV")
print(f"kT / band gap: {kT/gap:.4f}")
print("verified")
```

Printed output:

```
Temperature: 77 K
Effective mass: 0.067 m_e
Free-electron density n0: 1.00e+15 cm^-3
Thermal energy kT: 6.635 meV
Thermal wavelength: 32.817 nm
Dead layer, lam/4: 8.204 nm
Dead layer from eigenstates: 8.204 nm
Its shift on halving the grid step: 6.5e-05 nm
Largest error of n/n0 profile: 7.1e-07
Half-density depth: 7.707 nm
n/n0 at 2 nm, formula and eigenstates: 0.0456 0.0456
n/n0 at 5 nm, formula and eigenstates: 0.2530 0.2530
n/n0 at 10 nm, formula and eigenstates: 0.6887 0.6887
n/n0 at 20 nm, formula and eigenstates: 0.9906 0.9906
Level sum for box of 10 lam: 9.500000
Missing sheet density: 8.204e+08 cm^-2
Missing charge, magnitude: 0.1314 nC/cm^2
Unscreened field of that charge: 115.1 V/cm
Dead layer at 300 K: 4.156 nm
Barrier height: 0.30 eV
Barrier mass: 0.090 m_e
Decay length in barrier, 1/kappa: 1.188 nm
Node shift into barrier: 1.596 nm
lam/4 minus node shift: 6.609 nm
Finite-barrier deficit, eigenstates: 6.623 nm
Electrons in barrier, as width at n0: 0.018 nm
Relative permittivity, GaAs: 12.9
Relative permittivity, barrier: 12.0
Debye length: 68.78 nm
Dead layer / Debye length: 0.1193
Surface energy drop, Poisson: 0.1218 kT
Same drop: 0.808 meV
Dilute test, drop*Debye/dead: 1.0012
Interface density bending bands by about kT: 6.88e+09 cm^-2
Image length: 0.152 nm
Extra deficit from image repulsion: 0.188 nm
Band density 2/lam^3: 5.659e+16 cm^-3
Fugacity: 0.0178
Dead-layer change by Fermi statistics: -0.258 %
Fugacity of degenerate test: 3.0
Its width/lam, direct and formula: 0.20641 0.20641
Band gap: 1.5 eV
kT / band gap: 0.0044
verified
```
